# Image energy in an anisotropic semiconductor bounded by a perfect metal

## Definitions and conventions

The semiconductor fills \(z>0\), the metal \(z<0\), and \(\mathbf n\) is the unit normal pointing into the semiconductor. The relative permittivity \(\varepsilon\) is a real, symmetric, positive definite \(3\times3\) tensor, static, local and uniform, so \(\mathbf D=-\varepsilon_0\,\varepsilon\nabla\phi\). Its normal-normal component is \(\varepsilon_{nn}=\mathbf n\cdot\varepsilon\mathbf n\). The perfect metal holds its surface at \(\phi=0\).

A point charge \(q\) sits at \(\mathbf r_0\), at depth \(d=\mathbf n\cdot\mathbf r_0\). The image energy \(W(d)\) is the work needed to bring it there from infinite depth; the self-energy in the bulk does not depend on \(d\) and drops out. For electrons I use \(C=e^2/4\pi\varepsilon_0=1.440\) eV nm. The claim is

\[
W(d)=-\frac{q^2}{16\pi\varepsilon_0 d}\sqrt{\frac{\varepsilon_{nn}}{\det\varepsilon}}
=-\frac{q^2}{16\pi\varepsilon_0\,\varepsilon_{im}\,d},\qquad
\varepsilon_{im}=\sqrt{\frac{\det\varepsilon}{\varepsilon_{nn}}}. \tag{1}
\]

## Simple case: an isotropic semiconductor

For a scalar permittivity \(\epsilon\), a charge \(-q\) at depth \(-d\) cancels the potential of \(q\) on the plane. The two are \(2d\) apart, so the force on \(q\) is

\[
F_z(d)=-\frac{q^2}{4\pi\varepsilon_0\epsilon(2d)^2},\qquad
W(d)=\int_d^\infty F_z(z)\,dz=-\frac{q^2}{16\pi\varepsilon_0\epsilon d}.
\]

The work is done against the force, \(W=-\int_\infty^d F_z\,dz\), which gives the second expression. It is half of \(q\) times the image potential \(-q/(4\pi\varepsilon_0\epsilon\,2d)\), because the image moves along with the charge. Equation (1) agrees: \(\det\varepsilon=\epsilon^3\) and \(\varepsilon_{nn}=\epsilon\) give \(\varepsilon_{im}=\epsilon\).

## Generalization: an arbitrary tensor

The field equation is \(\nabla\cdot(\varepsilon\nabla\phi)=-(q/\varepsilon_0)\,\delta(\mathbf r-\mathbf r_0)\). Since \(\varepsilon\) is positive definite it has a symmetric positive square root, and I set \(\mathbf r=\varepsilon^{1/2}\mathbf y\). Then \(\nabla_r=\varepsilon^{-1/2}\nabla_y\), so

\[
\nabla_r\cdot\varepsilon\nabla_r=\nabla_y^2,\qquad
\delta(\mathbf r-\mathbf r_0)=\frac{\delta(\mathbf y-\mathbf y_0)}{\sqrt{\det\varepsilon}},
\]

the last factor being the Jacobian \(\det\varepsilon^{1/2}\). In \(\mathbf y\) the problem is that of a vacuum with charge \(q/\sqrt{\det\varepsilon}\).

The metal surface \(\mathbf n\cdot\mathbf r=0\) becomes \((\varepsilon^{1/2}\mathbf n)\cdot\mathbf y=0\), again a plane. The vector \(\varepsilon^{1/2}\mathbf n\) has length \(\sqrt{\varepsilon_{nn}}\), so the unit normal is \(\mathbf m=\varepsilon^{1/2}\mathbf n/\sqrt{\varepsilon_{nn}}\), and the charge lies at the distance

\[
\mathbf m\cdot\mathbf y_0=\frac{\mathbf n\cdot\mathbf r_0}{\sqrt{\varepsilon_{nn}}}=\frac{d}{\sqrt{\varepsilon_{nn}}}.
\]

The mirror point is \(\mathbf y'=\mathbf y_0-2(d/\sqrt{\varepsilon_{nn}})\,\mathbf m\). Multiplication by \(\varepsilon^{1/2}\) brings it back to real space:

\[
\mathbf r'=\mathbf r_0-\mathbf a,\qquad \mathbf a=\frac{2d\,\varepsilon\mathbf n}{\varepsilon_{nn}}. \tag{2}
\]

Its depth is \(d-2d=-d\), inside the metal, but it is displaced sideways when \(\varepsilon\mathbf n\) is not parallel to \(\mathbf n\). Because \(|\mathbf y|^2=\mathbf r\cdot\varepsilon^{-1}\mathbf r\), the potential in the semiconductor is

\[
\phi=\frac{q}{4\pi\varepsilon_0\sqrt{\det\varepsilon}}\left[\frac1{\sqrt{\mathbf s\cdot\varepsilon^{-1}\mathbf s}}-\frac1{\sqrt{\mathbf s'\cdot\varepsilon^{-1}\mathbf s'}}\right],\quad \mathbf s=\mathbf r-\mathbf r_0,\ \ \mathbf s'=\mathbf s+\mathbf a.
\]

The boundary condition can be checked directly:

\[
\mathbf s'\cdot\varepsilon^{-1}\mathbf s'-\mathbf s\cdot\varepsilon^{-1}\mathbf s
=2\,\mathbf s\cdot\varepsilon^{-1}\mathbf a+\mathbf a\cdot\varepsilon^{-1}\mathbf a
=\frac{4d\,\mathbf s\cdot\mathbf n}{\varepsilon_{nn}}+\frac{4d^2}{\varepsilon_{nn}},
\]

which vanishes on the surface, where \(\mathbf s\cdot\mathbf n=-d\). The solution is unique: the difference \(u\) of two decaying solutions obeys \(\int\nabla u\cdot\varepsilon\nabla u\,d^3r=0\), and positive definiteness forces \(u=0\).

For the force, differentiate the image term and set \(\mathbf s'=\mathbf a\). With \(\varepsilon^{-1}\mathbf a=2d\,\mathbf n/\varepsilon_{nn}\) and \(\mathbf a\cdot\varepsilon^{-1}\mathbf a=4d^2/\varepsilon_{nn}\),

\[
\mathbf F=-\frac{q^2}{4\pi\varepsilon_0\sqrt{\det\varepsilon}}\,
\frac{2d\,\mathbf n/\varepsilon_{nn}}{(4d^2/\varepsilon_{nn})^{3/2}}
=-\frac{q^2}{16\pi\varepsilon_0 d^2}\sqrt{\frac{\varepsilon_{nn}}{\det\varepsilon}}\;\mathbf n .
\]

The force is normal even if the image is displaced, as it must be when the energy depends on depth alone. Integrating from \(d\) to infinity gives (1). As a test, the force was found by numerical differentiation and integrated for four random full tensors at \(d=1.3\) length units; the work agreed with (1) within a relative \(10^{-5}\).

## Limit: the normal along a principal axis

Subtract \(\varepsilon_{an}/\varepsilon_{nn}\) times the normal row of \(\varepsilon\) from each in-plane row \(a\). The determinant is unchanged and the normal column is cleared, so

\[
\det\varepsilon=\varepsilon_{nn}\det S,\quad S_{ab}=\varepsilon_{ab}-\frac{\varepsilon_{an}\varepsilon_{nb}}{\varepsilon_{nn}},\qquad \varepsilon_{im}=\sqrt{\det S}. \tag{3}
\]

If the normal is a principal axis, \(\varepsilon_{an}=0\) and \(\varepsilon_{im}=\sqrt{\varepsilon_1\varepsilon_2}\), with the two in-plane principal values. The normal component has dropped out. In scaled space a larger \(\varepsilon_{nn}\) weakens the interaction through \(1/\sqrt{\det\varepsilon}\), but brings charge and image closer by the same factor. The scaling in the claim therefore does not mean that \(W\) grows as \(\sqrt{\varepsilon_{nn}}\) when that component alone is changed: the determinant changes too.

## A second road, and a metal that screens imperfectly

Take \(\phi\propto e^{i\mathbf k\cdot\boldsymbol\rho+sz}\), with \(\mathbf k\) and \(\boldsymbol\rho\) in the plane and \(b_a=\varepsilon_{an}\). Away from the charge

\[
\varepsilon_{nn}s^2+2i(\mathbf k\cdot\mathbf b)s-\mathbf k\cdot\varepsilon\mathbf k=0,\quad
s_\pm=-\frac{i\mathbf k\cdot\mathbf b}{\varepsilon_{nn}}\pm\kappa,\quad
\kappa=\sqrt{\frac{\mathbf k\cdot S\mathbf k}{\varepsilon_{nn}}}.
\]

The combination in the normal displacement, \(\varepsilon_{nn}s_\pm+i\mathbf k\cdot\mathbf b\), equals \(\pm\varepsilon_{nn}\kappa\). The jump of \(D_n\) at the charge thus fixes the amplitude of its wave as \(q/(2\varepsilon_0\varepsilon_{nn}\kappa)\). The wave travels to the surface, is reflected with coefficient \(R\), and returns with the factor \(e^{-(s_+-s_-)d}=e^{-2\kappa d}\). Half of \(q\) times the returned potential is

\[
W=\frac{q^2}{2}\int\!\frac{d^2k}{(2\pi)^2}\,\frac{R\,e^{-2\kappa d}}{2\varepsilon_0\varepsilon_{nn}\kappa}. \tag{4}
\]

For a perfect metal \(R=-1\). With \(\mathbf p=S^{1/2}\mathbf k\), \(\kappa=p/\sqrt{\varepsilon_{nn}}\) and \(d^2k=2\pi p\,dp/\sqrt{\det S}\),

\[
W=-\frac{q^2}{8\pi\varepsilon_0\sqrt{\varepsilon_{nn}\det S}}\int_0^\infty\! e^{-2pd/\sqrt{\varepsilon_{nn}}}\,dp
=-\frac{q^2}{16\pi\varepsilon_0 d\sqrt{\det S}},
\]

which is (1) again, without an image point.

This road also admits a Thomas–Fermi metal with screening length \(\lambda\) and background permittivity one. There \(\phi\propto e^{Qz}\) with \(Q=\sqrt{k^2+\lambda^{-2}}\). Continuity of \(\phi\) and \(D_n\) gives \(\varepsilon_{nn}\kappa(1-R)=Q(1+R)\), hence

\[
R=\frac{\varepsilon_{nn}\kappa-Q}{\varepsilon_{nn}\kappa+Q}\approx-(1-2\varepsilon_{nn}\kappa\lambda)\approx-e^{-2\kappa\varepsilon_{nn}\lambda}
\]

for long waves. In (4) this replaces \(d\) by \(d+\delta\), with \(\delta=\varepsilon_{nn}\lambda\). The perfect-metal result requires \(d\gg\delta\).

## Application: lowering of a Schottky barrier

In a depletion layer with donor density \(N\) and band bending \(\psi\), the field is normal, because nothing varies along the surface. Hence \(D_n=\varepsilon_0\varepsilon_{nn}E_n\), and the field falls linearly from \(F\) to zero over the width \(w\):

\[
F=\frac{eNw}{\varepsilon_0\varepsilon_{nn}},\quad \psi=\frac{Fw}{2}\quad\Rightarrow\quad F=\sqrt{\frac{2eN\psi}{\varepsilon_0\varepsilon_{nn}}}.
\]

Near the metal the electron energy, relative to the barrier without image force, is \(V(x)=-eFx-C/(4\varepsilon_{im}x)\). Setting \(V'=0\) gives

\[
x_m=\sqrt{\frac{C}{4\varepsilon_{im}eF}},\qquad \Delta=-V(x_m)=2eFx_m=\sqrt{\frac{C\,eF}{\varepsilon_{im}}}. \tag{5}
\]

Two different constants appear: \(\varepsilon_{nn}\) in \(F\) and \(\varepsilon_{im}\) in the image term. With \(e^2/\varepsilon_0=4\pi C\), their combination is

\[
\Delta^4=\frac{C^2(eF)^2}{\varepsilon_{im}^2}
=C^2\,\frac{8\pi CN e\psi}{\varepsilon_{nn}}\,\frac{\varepsilon_{nn}}{\det\varepsilon}
=\frac{8\pi C^3Ne\psi}{\det\varepsilon}. \tag{6}
\]

At fixed \(N\) and \(\psi\) the lowering does not depend on which crystal face carries the metal. The whole profile shows why: with \(\xi=x/\sqrt{\varepsilon_{nn}}\),

\[
V=-\sqrt{8\pi CNe\psi}\;\xi-\frac{C}{4\sqrt{\det\varepsilon}\;\xi}.
\]

Cutting another face merely stretches the barrier along \(x\).

## Numbers for three faces

The inputs are rough values in the regime of a metal on lightly doped bulk 2H-MoS\(_2\): permittivity 15 within the layers and 6 along the c axis, \(N=10^{16}\) cm\(^{-3}=10^{-5}\) nm\(^{-3}\), \(\psi=0.5\) V, 300 K. All are held fixed while the face changes. The determinant is \(15\cdot15\cdot6=1350\).

On the basal face \(\varepsilon_{nn}=6\) and \(\varepsilon_{im}=\sqrt{1350/6}=15\). At 3 nm depth

\[
W=-\frac{1.440}{4\cdot15\cdot3}\ \text{eV}=-8.0\ \text{meV}.
\]

Using \(\varepsilon_{nn}\) as the image constant would give \(-20\) meV. On an edge face \(\varepsilon_{nn}=15\), \(\varepsilon_{im}=9.49\) and \(W=-12.6\) meV. For a cut at 45° the off-diagonal component is \((6-15)/2=-4.5\) and \(\varepsilon_{nn}=10.5\). The image then lies sideways by \(2\cdot3\cdot4.5/10.5=2.57\) nm, and \(W=-10.6\) meV.

For the basal barrier,

\[
eF=\sqrt{\frac{8\pi\cdot1.440\cdot10^{-5}\cdot0.5}{6}}=5.5\times10^{-3}\ \text{eV/nm},
\]

so \(F=0.055\) MV/cm. Equation (5) gives \(x_m=2.1\) nm and \(\Delta=23\) meV. The edge face has a weaker field, 0.035 MV/cm, and a more distant maximum, 3.3 nm, but the same \(\Delta=23\) meV, as (6) requires.

## What the model leaves out, sized for these numbers

**Screening in the metal.** For a rough \(\lambda=0.05\) nm the shift \(\delta\) is 0.30 nm on the basal face and 0.75 nm on the edge face. At 3 nm depth this weakens the image energy from \(-8.0\) to \(-7.3\) meV on the basal face and from \(-12.6\) to \(-10.1\) meV on the edge face. The barrier maximum moves inward, from 2.1 to 1.8 nm and from 3.3 to 2.5 nm. The depletion field also enters the metal, where it starts at \(\varepsilon_{nn}F\) and drops the potential by \(\varepsilon_{nn}F\lambda=F\delta\). Both terms of \(V\) then contain \(x+\delta\), so the height of the maximum is unchanged at this order. The full Thomas–Fermi reflection changes the total lowering by less than 0.1 meV for this \(\lambda\). The conclusion needs \(\delta\) well below \(x_m\) and is sensitive to the rough input. With \(\lambda=0.1\) nm the basal lowering changes by about 0.2 meV, and on the edge face, where \(\delta=1.5\) nm, the model has no maximum inside the semiconductor. A vacuum-like gap of thickness \(t\) between metal and crystal adds \(\varepsilon_{nn}t\) to \(\delta\); with \(\lambda=0.05\) nm, a gap of 0.1 nm already removes the maximum on both faces. Equation (5) does not describe such a contact.

**Donors are discrete.** The interaction of the electron with one donor, image included, is \(-C/\sqrt{\det\varepsilon}\) times \(1/|\mathbf y-\mathbf y_1|-1/|\mathbf y'-\mathbf y_1|\). For independently placed donors the variance is \(N\) times the integral of its square over the half-space. By symmetry this is half the integral over all space. With \(R_0=|\mathbf y-\mathbf y'|=2\xi\), Fourier transformation gives for all space

\[
16\int_0^\infty\frac{dk}{k^2}\left(1-\frac{\sin kR_0}{kR_0}\right)=4\pi R_0 .
\]

Half of it is \(4\pi\xi\). With \(d^3r=\sqrt{\det\varepsilon}\,d^3y\) the variance is \(4\pi NC^2\xi/\sqrt{\det\varepsilon}\). At \(x_m\) the rms energy is 2.5 meV on each face, 11% of \(\Delta\). This is the spread of the energy at the fixed depth \(x_m\), about an unchanged mean. The maximum itself can move when a donor is near, so the height of the barrier top has a different spread. Most of the variance comes from the rare places where a donor lies much closer than the mean spacing \(N^{-1/3}=46\) nm, so the typical deviation is smaller than the rms value.

**Tunnelling.** Near its top the barrier is a parabola with \(m\omega^2=|V''(x_m)|=C/(2\varepsilon_{im}x_m^3)\), transmitting with probability \(1/(1+e^{-2\pi E/\hbar\omega})\), where \(E\) is measured from the top. Averaged with \(e^{-E/k_BT}/k_BT\), this would multiply the thermionic current by \(\theta/\sin\theta\), \(\theta=\hbar\omega/2k_BT\). For a rough mass of 0.5 electron masses along each normal the factor is 1.05 on the basal face and 1.02 on the edge face, equivalent to 1.3 and 0.5 meV of extra lowering. These numbers must not be used as corrections here. The parabola needs \(\hbar\omega\ll\Delta\), but \(\hbar\omega\) is about 28 meV on the basal face and 18 meV on the edge face, against \(\Delta=23\) meV. The region between the maximum and the metal is also narrower than the electron's wavelength, so electrons with enough energy to pass are partly reflected by the steep fall of the potential there and by any step at the metal. This reflection can outweigh tunnelling and bring the factor below one. Its size depends on the band structure of the metal, which the model does not contain. Equation (5) is therefore the lowering of the classical barrier top, not a prediction of the current.

**Smaller corrections.** The fall of the field across \(x_m\) changes \(\Delta\) by \(-0.07\) meV, and the thermal tail of carriers at the depletion edge by \(-0.3\) meV. If the electron passes too fast for the lattice to respond, and the lattice supplies a rough 3% of the permittivity, \(\Delta\) rises by 0.4 meV. The donor density is about \(10^{-3}\) of the band states per valley, so degeneracy is negligible. The band bending is 0.42 of the rough gap, too little energy for impact ionization.

## Beside a real contact

On the basal face the continuum is an untested assumption: \(x_m\) is about 3.5 layer spacings, and the error this causes is not estimated here. Doping ten times higher raises \(\Delta\) by \(10^{1/4}=1.8\) to about 41 meV and brings the maximum to 1.2 nm, two layers from the metal. The depletion field used above also does not apply to a flake much thinner than the depletion width of 180 nm found here. In a 20 nm flake between two electrodes, with the same 0.5 V drop and donor charge neglected, the field is \(0.5/20\) V/nm \(=0.25\) MV/cm. Since \(\Delta\propto\sqrt F\), the lowering on the basal face becomes about 49 meV, again with a maximum too near the metal for a continuum to be trusted. The equality of faces is a statement about \(\Delta\) at equal \(N\) and \(\psi\) when a full depletion layer sets the field. At a field fixed by the geometry, as in the flake, (5) depends on the face through \(\varepsilon_{im}\): the edge face would give about 62 meV. The barrier from which \(\Delta\) is subtracted depends on interface chemistry and interface states, which the model does not contain, and need not be the same on different faces. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
Rough inputs, regime of metal on bulk 2H-MoS2
permittivity in layers, along c: 15.0, 6.0
donor density: 1.0e+16 cm^-3
band bending: 0.50 V; rough gap: 1.2 eV
temperature: 300 K; kT: 25.85 meV
effective mass: 0.50 electron masses
metal screening length lambda: 0.050 nm
layer spacing: 0.60 nm
lattice share of permittivity: 3.0 %
C = e^2/(4 pi eps0): 1.439965 eV nm
Columns: basal face | 45 degree cut | edge face
eps_nn: 6.000 | 10.500 | 15.000
det eps: 1350.000 | 1350.000 | 1350.000
eps_im: 15.000 | 11.339 | 9.487
sideways image shift at 3 nm depth (nm): 0.000 | 2.571 | 0.000
image energy at 3 nm (meV): -8.000 | -10.583 | -12.649
same, wrongly with eps_nn (meV): -20.000 | -11.428 | -8.000
depletion field (MV/cm): 0.055 | 0.042 | 0.035
depletion width (nm): 182.094 | 240.887 | 287.915
barrier maximum x_m (nm): 2.090 | 2.765 | 3.305
barrier lowering (meV): 22.961 | 22.961 | 22.961
same, wrongly with eps_nn in image (meV): 36.304 | 23.860 | 18.260
image plane shift eps_nn*lambda (nm): 0.300 | 0.525 | 0.750
x_m with screened metal (nm): 1.784 | 2.219 | 2.507
lowering, screened metal, image only (meV): 21.295 | 20.738 | 20.278
potential drop inside metal (meV): 1.648 | 2.179 | 2.605
lowering, screened metal, total (meV): 22.943 | 22.918 | 22.883
change: field falls with depth (meV): -0.066 | -0.066 | -0.066
change: thermal carrier tail (meV): -0.303 | -0.303 | -0.303
tunnelling factor on current: 1.052 | 1.029 | 1.020
tunnelling as extra lowering (meV): 1.304 | 0.742 | 0.518
same with half the mass (meV): 2.635 | 1.492 | 1.041
random donors, rms energy at x_m (meV): 2.460 | 2.460 | 2.460
change: lattice part absent (meV): 0.352 | 0.352 | 0.352
x_m / layer spacing: 3.484 | 4.609 | 5.509
donor density / band states per valley: 1.13e-03
band bending / gap: 0.42
```
